# Magic wavelength of the hydrogen $1s$--$2s$ transition near 514.6 nm: test program

```python
# Dynamic dipole polarisabilities of nonrelativistic hydrogen 1s, 2s (Hartree units).
# alpha_n(w) = P_n(E_n+w) + P_n(E_n-w),  P_n(E) = <ns| z (H-E)^-1 z |ns>,  E = -1/(2 nu^2).
# P_n = 2^a nu^7/(3 (nu^2-n^2)^(2n+4)) sum_N N(N^2-1) T_n^2 zeta^N/(N-nu), a = 8, 17,
# zeta = ((nu-n)/(nu+n))^2, = rational part + coefficient * 2F1(1,-nu;1-nu;zeta).
# Tested: light shift = -alpha F^2/4; degenerate 2p term cancels; unique magic root
# alpha_1s = alpha_2s between 2s-3p and 2s-4p; mass scaling mu^-3 alpha(w/mu);
# size of the 2p term once fine structure S and Lamb shift L split the shell.
# Sturmians: S_k = x^2 exp(-x/2) L_k^3(x), x = 2 kappa r, kappa = 1/nu, N = k+2.
import textwrap
import numpy as np, sympy as sp, mpmath as mp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre
from scipy import constants as sc
mp.mp.dps = 50
Eh = sc.physical_constants['Hartree energy'][0]
afs = sc.fine_structure
mu = sc.m_p/(sc.m_p + sc.m_e)
nm = lambda w: sc.h*sc.c/(w*Eh)*1e9

# Sturmian differential equation, symbolically
rs, ks = sp.symbols('r kappa', positive=True)
for k in range(3):
    S = (2*ks*rs)**2*sp.exp(-ks*rs)*sp.assoc_laguerre(k, 3, 2*ks*rs)
    res = -sp.diff(S, rs, 2)/2 + S/rs**2 - S/rs + ks**2*S/2 - (ks*(k+2)-1)*S/rs
    assert sp.expand(sp.expand(res*sp.exp(ks*rs))) == 0

def overlap(n, k, ka):
    N = k + 2; C = N*(N*N - 1); h = mp.mpf(1)/2
    if n == 1:
        return 16*ka**2*C*(2-ka*N)*(1-ka)**(k-1)/(1+ka)**(k+5)
    Q = (2-ka*N)*(h*h-ka**2) + (1-ka*N)*(ka*N-3*h)
    return 4*mp.sqrt(2)*ka**2*C*Q*(h-ka)**(k-2)/(h+ka)**(k+6)

xq, wq = np.polynomial.legendre.leggauss(300)
rq, wq = 100*(xq+1), 100*wq
u_s = {1: 2*rq*np.exp(-rq), 2: rq*(1-rq/2)*np.exp(-rq/2)/np.sqrt(2)}
stur = lambda k, ka: (2*ka*rq)**2*np.exp(-ka*rq)*eval_genlaguerre(k, 3, 2*ka*rq)
for ka in (0.31, 0.8):
    for k in range(5):
        for j in range(5):
            ref = (k+1)*(k+2)*(k+3)*(k == j)
            assert abs(np.sum(wq*stur(k, ka)*stur(j, ka)/rq) - ref) < 1e-8
        for n in (1, 2):
            quad = np.sum(wq*stur(k, ka)*rq*u_s[n])
            assert abs(quad - float(overlap(n, k, mp.mpf(ka)))) < 1e-9*(1+abs(quad))

def P_series(n, E):
    ka = mp.sqrt(-2*E)
    return sum(overlap(n, k, ka)**2/((k+1)*(k+2)*(k+3)*(ka*(k+2)-1)) for k in range(150))/3

# closed form by polynomial division in N
nu, Ns, z = sp.symbols('nu N z')
T = {1: 2*nu-Ns, 2: (2*nu-Ns)*(nu**2-4) + 2*nu*(nu-Ns)*(2*Ns-3*nu)}
sig = [1/(1-z)]
for j in range(6):
    sig.append(sp.cancel(z*sp.diff(sig[-1], z)))
rational, rat_f = {}, {}
for n, a in ((1, 8), (2, 17)):
    quo, rem = sp.div(sp.Poly(sp.expand(Ns*(Ns**2-1)*T[n]**2), Ns), sp.Poly(Ns-nu, Ns))
    tot = sum(sp.cancel(c*sp.cancel(sig[j].subs(z, (nu-n)**2/(nu+n)**2)))
              for j, c in enumerate(quo.all_coeffs()[::-1]))
    rational[n] = sp.factor(sp.cancel(2**a*nu**7*sp.cancel(tot)/(3*(nu**2-n*n)**(2*n+4))))
    rat_f[n] = sp.lambdify(nu, rational[n], 'mpmath')

def P_closed(n, E):
    v = 1/mp.sqrt(-2*E)
    c = 2**8*v**9/(3*(v*v-1)**5) if n == 1 else 2**17*v**9*(v*v-1)/(3*(v*v-4)**6)
    return rat_f[n](v) - c*mp.hyp2f1(1, -v, 1-v, ((v-n)/(v+n))**2)
En = lambda n: -mp.mpf(1)/(2*n*n)
def alpha(n, w, P=P_closed):
    w = mp.mpf(w); return P(n, En(n)+w) + P(n, En(n)-w)
diff = lambda w: float(alpha(2, w) - alpha(1, w))
for n in (1, 2):
    for w in (0.03, 0.08, 0.11):
        assert abs(alpha(n, w) - alpha(n, w, P_series)) < 1e-25

# dipole strengths from residues against quadrature of eigenfunctions
def z2(n, m):
    if n == 1: return 2**8*m**7*(m-1.)**(2*m-5)/(3*(m+1.)**(2*m+5))
    return 2**17*m**7*(m*m-1)*(m-2.)**(2*m-6)/(3*(m+2.)**(2*m+6))
def z2_quad(n, m):
    u = stur(m-2, 1/m); return np.sum(wq*u*rq*u_s[n])**2/np.sum(wq*u*u)/3
for n, m in ((1, 2), (1, 3), (2, 3), (2, 4), (2, 5)):
    assert abs(z2(n, m) - z2_quad(n, m)) < 1e-9
    eps = mp.mpf(10)**-15
    assert abs(eps*P_closed(n, En(m)-eps) - z2_quad(n, m)) < 1e-9
d2_2p = z2_quad(2, 2)
assert abs(d2_2p - 9) < 1e-9
assert abs(-1e-9*P_series(2, En(2)+mp.mpf(1e-9)) - d2_2p) < 1e-6

# Legendre-Galerkin diagonalization of the radial Hamiltonian in a box
def galerkin(mass, R, nb):
    x, w = np.polynomial.legendre.leggauss(nb+10)
    Pl = np.polynomial.legendre.legvander(x, nb+1); j = np.arange(nb)
    phi = (Pl[:, 2:]-Pl[:, :-2])/np.sqrt(4*j+6)
    dphi = Pl[:, 1:-1]*(2*j+3)/np.sqrt(4*j+6)*2/R
    r, w = R*(x+1)/2, w*R/2
    Es, Us = [], []
    for l in range(3):
        H = (dphi.T*w)@dphi/(2*mass) + (phi.T*(w*(l*(l+1)/(2*mass*r*r)-1/r)))@phi
        e, c = eigh(H, (phi.T*w)@phi); Es.append(e); Us.append(phi@c)
    Z = [(l+1)/np.sqrt((2*l+1)*(2*l+3))*((Us[l].T*(w*r))@Us[l+1]) for l in range(2)]
    return Es, Z
def alpha_num(G, n, w, skip=0):
    d = (G[0][1]-G[0][0][n-1])[skip:]
    return np.sum(2*d*G[1][0][n-1, skip:]**2/(d*d-w*w))
G1, GH, Gh = galerkin(1., 150., 140), galerkin(mu, 150., 140), galerkin(.5, 260., 160)
# tolerance 1e-5: level round-off is amplified by a slope of order 1e4
for n in (1, 2):
    assert abs(np.sum(2*(G1[0][1]-G1[0][0][n-1])*G1[1][0][n-1]**2) - 1) < 1e-7
    for w in (0.03, 0.08, 0.09):
        assert abs(alpha_num(G1, n, w) - float(alpha(n, w))) < 1e-5
        assert abs(alpha_num(Gh, n, w/2) - 8*float(alpha(n, w))) < 1e-4
st1, st2 = float(alpha(1, 1e-10, P_series)), float(alpha(2, 1e-10, P_series))
assert abs(st1-alpha_num(G1, 1, 0.)) < 1e-7 and abs(st2-alpha_num(G1, 2, 0., 1)) < 1e-6
assert abs(st1-4.5) < 1e-9 and abs(st2-120) < 1e-9

# magic root, existence and uniqueness bounds
w3, w4, w5, w12 = 5/72, 3/32, 21/200, 3/8
wM = brentq(diff, w3+1e-4, w4-1e-5, xtol=1e-16)
wH_num = brentq(lambda w: alpha_num(GH, 2, w)-alpha_num(GH, 1, w), .075, .093, xtol=1e-15)
wH = mu*wM
assert abs(wH - wH_num) < 1e-9
f3 = 2*w3*z2(2, 3)
low2, up1, cap1 = 2*w4*f3/(w4**2-w3**2)**2, 2*w4/(w12**2-w4**2)**2, 1/(w12**2-w3**2)
der = lambda n, w: float((alpha(n, mp.mpf(w)+1e-9)-alpha(n, mp.mpf(w)-1e-9))/2e-9)
for w in np.linspace(w3+5e-4, w4-5e-4, 12):
    assert der(2, w) > low2 > up1 > der(1, w) > 0
for w in np.linspace(0.005, w3-5e-4, 10):
    assert alpha(2, w) > st2 > cap1 > alpha(1, w)
w_zero = brentq(lambda w: float(alpha(2, w)), w3+1e-4, w4-1e-5, xtol=1e-16)
w_next = brentq(diff, w4+1e-5, w5-1e-6, xtol=1e-16)

# full Floquet diagonalization of H + F z cos(wt), l <= 2, photon index -2..2
def floquet_shifts(w, F):
    Es, Z = G1; keep = [int(np.sum(e < 50)) for e in Es]
    bl = [(l, q) for q in range(-2, 3) for l in range(3) if (l+q) % 2 == 0]
    off = np.cumsum([0]+[keep[l] for l, q in bl]); H = np.zeros((off[-1], off[-1]))
    for a, (l, q) in enumerate(bl):
        H[off[a]:off[a+1], off[a]:off[a+1]] = np.diag(Es[l][:keep[l]]+q*w)
        for b, (l2, q2) in enumerate(bl):
            if l2 == l+1 and abs(q2-q) == 1:
                blk = F/2*Z[l][:keep[l], :keep[l2]]
                H[off[a]:off[a+1], off[b]:off[b+1]] = blk
                H[off[b]:off[b+1], off[a]:off[a+1]] = blk.T
    V = eigh(H)[1]; out = []
    for i in (off[bl.index((0, 0))], off[bl.index((0, 0))]+1):
        v = V[:, np.argmax(abs(V[i]))]
        out.append(v@((H-H[i, i]*np.eye(len(v)))@v))
    return -4*np.array(out)/F**2
a_fl = (4*floquet_shifts(wM, 2e-5) - floquet_shifts(wM, 4e-5))/3
aM = float(alpha(1, wM))
assert np.all(abs(a_fl - aM) < 1e-4)

# intrashell term: spin-orbit weights and splitting, few-level Floquet tests
ev, vec = np.linalg.eigh(np.array([[0, 2**-.5], [2**-.5, -.5]]))
wt = vec[0]**2
assert np.allclose(wt, [1/3, 2/3])
u2p = stur(0, .5)
S_so = afs**2/2*np.sum(wq*u2p**2/rq**3)/np.sum(wq*u2p**2)*(ev[1]-ev[0])
a_ = mp.mpf(afs)
dirac = lambda n, k: ((1+(a_/(n-k+mp.sqrt(k*k-a_**2)))**2)**mp.mpf(-.5)-1)/a_**2
assert abs(S_so/(afs**2/32)-1) < 1e-9 and abs((dirac(2, 2)-dirac(2, 1))/S_so-1) < 1e-4
rel2s = float(dirac(2, 1)-En(2)); assert abs(rel2s/(-5*afs**2/128)-1) < 1e-4
intra = lambda d, d2, w: sum(2*a*b/(a*a-w*w) for a, b in zip(d, d2))
def few_level(d, d2, w, F, q):
    h0 = np.diag([0.]+list(d)); zz = np.zeros_like(h0); zz[0, 1:] = zz[1:, 0] = np.sqrt(d2)
    m = 2*q+1; hop = np.eye(m, k=1)+np.eye(m, k=-1)
    H = np.kron(np.eye(m), h0)+np.kron(np.diag(np.arange(-q, q+1.)*w), np.eye(len(h0)))
    return eigh(H + F/2*np.kron(hop, zz)), q*len(h0)
for w in (0.4, 4., 30.):
    (e, V), i = few_level([-1., 10.], [3., 6.], w, 1e-3, 3)
    ref = intra([-1., 10.], [3., 6.], w)
    assert abs(-4*e[np.argmax(abs(V[i]))]/1e-6 - ref) < 1e-4*abs(ref) + 1e-5
(e, V), i = few_level([0.], [9.], 1., 0.5, 30)
assert np.sort(abs(e))[1] < 1e-10
L = 1e9*sc.h/Eh; S_H = mu*S_so
dl, dd = [-L, S_H-L], d2_2p*wt/mu**2
a_in = intra(dl, dd, wH)
assert abs(a_in/(-6*(2*S_H-3*L)/(mu*wH)**2)-1) < 1e-8
slopeH = (der(2, wM)-der(1, wM))/mu**4
w_in = brentq(lambda w: diff(w/mu)/mu**3+intra(dl, dd, w), wH-1e-4, wH+1e-4, xtol=1e-17)
assert abs((w_in-wH)/(-a_in/slopeH)-1) < 1e-3 and abs(rel2s) > 10*abs(w_in-wH)

for n in (1, 2):
    print(textwrap.fill(f"rational part of P_{n}s = {rational[n]}", 95))
print(f"static limits: alpha_1s = {st1:.8f}, alpha_2s (no 2p) = {st2:.8f} a.u.")
print(f"|<2p|z|2s>|^2 = {d2_2p:.8f} bohr^2")
print(f"lines 2s-3p, 2s-4p, 2s-5p: {w3:.7f}, {w4:.7f}, {w5:.7f} Eh")
for m in (3, 4, 5):
    wm = 1/8-1/(2*m*m)
    print(f"2s-{m}p: |z|^2 = {z2(2, m):.6f} bohr^2, f = {2*wm*z2(2, m):.6f}")
print(f"bound alpha_1s below 3p line < {cap1:.4f} a.u.")
print(f"slope bounds: alpha_2s' > {low2:.1f}, alpha_1s' < {up1:.3f} a.u./Eh")
print(f"fixed nucleus: w_M = {wM:.10f} Eh, lambda = {nm(wM):.4f} nm")
for n in (1, 2):
    for s in (1, -1):
        E = En(n)+s*mp.mpf(wM); v = 1/mp.sqrt(-2*E)
        print(f" {n}s E{'+' if s > 0 else '-'}w: nu = {float(v):.7f}, zeta = "
              f"{float(((v-n)/(v+n))**2):.7f}, P = {float(P_closed(n, E)):.7f} a.u.")
print(f" 2p piece cancelling between the 2s terms: 9/w = {d2_2p/wM:.6f} a.u.")
parts = [intra([1/8-1/(2*m*m)], [z2(2, m)], wM) for m in (3, 4, 5)]
print(" alpha_2s parts 3p, 4p, 5p: %.5f, %.5f, %.5f a.u." % tuple(parts))
print(f" alpha_2s part from n>5 and continuum: {float(alpha(2, wM))-sum(parts):.5f} a.u.")
print(f" alpha_1s = {aM:.7f}, alpha_2s = {float(alpha(2, wM)):.7f} a.u.")
print(f" Floquet values: 1s {a_fl[0]:.5f}, 2s {a_fl[1]:.5f} a.u.")
print(f" slopes: alpha_1s' = {der(1, wM):.4f}, alpha_2s' = {der(2, wM):.1f} a.u./Eh")
print(f"reduced mass mu = {mu:.10f} m_e")
print(f"hydrogen: w_M = {wH:.10f} Eh (Galerkin {wH_num:.10f} Eh)")
print(f"hydrogen: lambda_M = {nm(wH):.4f} nm, photon energy = {wH*Eh/sc.e:.6f} eV")
print(f"hydrogen: common alpha = {aM/mu**3:.6f} a.u., slope = {slopeH:.1f} a.u./Eh")
aSI = aM/mu**3*sc.physical_constants['atomic unit of electric polarizability'][0]
print(f"light shift of both levels = {-aSI*1e7/(2*sc.c*sc.epsilon_0*sc.h):.2f} Hz per kW/cm^2")
print(f"hydrogen: zero of alpha_2s at {mu*w_zero:.8f} Eh = {nm(mu*w_zero):.3f} nm")
print(f"hydrogen: next magic root {mu*w_next:.8f} Eh = {nm(mu*w_next):.3f} nm")
print(f"weights j=1/2, 3/2: {wt[0]:.6f}, {wt[1]:.6f}")
print(f"S = {S_H:.4e} Eh, L (rough input, 1 GHz) = {L:.2e} Eh")
print(f"intrashell alpha at w_M = {a_in:.2e} a.u.")
print(f"root shift = {w_in-wH:.2e} Eh = {nm(w_in)-nm(wH):.1e} nm")
print(f"Dirac 2s shift = {rel2s:.3e} Eh, wavelength scale {nm(wH)*abs(rel2s)/wH:.3f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
rational part of P_1s = 2*nu**2*(38*nu**7 + 26*nu**6 + 19*nu**5 - 19*nu**4 - 12*nu**3 +
12*nu**2 + 3*nu - 3)/(3*(nu - 1)**5*(nu + 1)**4)
rational part of P_2s = 16*nu**2*(1181*nu**8 - 628*nu**7 - 64*nu**6 - 1328*nu**5 + 224*nu**4 +
4416*nu**3 - 3072*nu**2 - 5376*nu + 5376)/(3*(nu - 2)**6*(nu + 2)**4)
static limits: alpha_1s = 4.50000000, alpha_2s (no 2p) = 120.00000000 a.u.
|<2p|z|2s>|^2 = 9.00000000 bohr^2
lines 2s-3p, 2s-4p, 2s-5p: 0.0694444, 0.0937500, 0.1050000 Eh
2s-3p: |z|^2 = 3.131031 bohr^2, f = 0.434865
2s-4p: |z|^2 = 0.548078 bohr^2, f = 0.102765
2s-5p: |z|^2 = 0.199667 bohr^2, f = 0.041930
bound alpha_1s below 3p line < 7.3636 a.u.
slope bounds: alpha_2s' > 5182.4, alpha_1s' < 10.788 a.u./Eh
fixed nucleus: w_M = 0.0885815265 Eh, lambda = 514.3663 nm
 1s E+w: nu = 1.1024099, zeta = 0.0023727, P = 2.8606486 a.u.
 1s E-w: nu = 0.9216832, zeta = 0.0016609, P = 1.8591378 a.u.
 2s E+w: nu = 3.7053065, zeta = 0.0893402, P = -125.1927670 a.u.
 2s E-w: nu = 1.5300413, zeta = 0.0177239, P = 129.9125534 a.u.
 2p piece cancelling between the 2s terms: 9/w = 101.601320 a.u.
 alpha_2s parts 3p, 4p, 5p: -143.79729, 109.04847, 13.19256 a.u.
 alpha_2s part from n>5 and continuum: 26.27606 a.u.
 alpha_1s = 4.7197864, alpha_2s = 4.7197864 a.u.
 Floquet values: 1s 4.71979, 2s 4.71978 a.u.
 slopes: alpha_1s' = 5.2293, alpha_2s' = 30242.0 a.u./Eh
reduced mass mu = 0.9994556794 m_e
hydrogen: w_M = 0.0885333097 Eh (Galerkin 0.0885333097 Eh)
hydrogen: lambda_M = 514.6464 nm, photon energy = 2.409114 eV
hydrogen: common alpha = 4.727502 a.u., slope = 30302.7 a.u./Eh
light shift of both levels = -221.58 Hz per kW/cm^2
hydrogen: zero of alpha_2s at 0.08837443 Eh = 515.572 nm
hydrogen: next magic root 0.10280256 Eh = 443.212 nm
weights j=1/2, 3/2: 0.333333, 0.666667
S = 1.6632e-06 Eh, L (rough input, 1 GHz) = 1.52e-07 Eh
intrashell alpha at w_M = -2.20e-03 a.u.
root shift = 7.26e-08 Eh = -4.2e-04 nm
Dirac 2s shift = -2.080e-06 Eh, wavelength scale 0.012 nm
ALL CHECKS PASSED
```
